Dear colleague,

Thermal radiation at temperature T adds to the width of a hydrogen-like level, of principal quantum number n and core charge number Z, an amount that is bounded above by 4α³Z²k_BT/(3ħn²), whatever the orbital angular momentum. The width approaches this value when the transitions out of the level have energies small compared with k_BT. I will derive this for you from the self-energy of the electron, turn the condition on the transition energies into a pair of inequalities, and then evaluate both the closed form and the complete sum for a model of your caesium 60p state at 77 K.

I use SI units. The electron has mass m and charge −e, the fine-structure constant is α = e²/(4πε₀ħc), and k_B is Boltzmann's constant. Widths are given as rates, in s⁻¹. There are four premises.

First, the atom is one nonrelativistic electron, with its spin ignored, in the static central potential U(r) of an infinitely heavy core:

H₀ = p²/(2m) + U(r),   H₀|b⟩ = E_b|b⟩.   (1)

The eigenstates have definite orbital quantum number l and magnetic quantum number μ, and they form a complete set. The symbol ∑_b means a sum over the bound states together with an integral over the continuum. The state whose width we want is a bound state |a⟩ with finite ⟨p²⟩. I write ω_ab = (E_a − E_b)/ħ, which is positive for a downward transition and negative for an upward one.

Second, the radiation field is quantised in the Coulomb gauge in a periodic box whose volume V goes to infinity, so that its modes are those of free space. It is in thermal equilibrium at temperature T and is initially uncorrelated with the atom.

Third, the coupling is taken in the dipole approximation: the factor exp(ik·r) of each mode is replaced by 1, its value at the core.

Fourth, the coupling is kept to order e², and the amplitude to remain in |a⟩ is taken to evolve as exp[−i(E_a + ΔE)t/ħ], where ΔE is the complex self-energy evaluated at the unperturbed energy. The probability to remain is then exp(−Γt), with

Γ = −(2/ħ) Im ΔE.   (2)

The squared modulus of the Fourier transform of this amplitude is a Lorentzian of full width at half maximum ħΓ in energy. On your frequency axis the level therefore has the full width Γ/(2π).

I begin with the field. A mode j has a wave vector k, a frequency ω_j = c|k| and one of two real unit polarisation vectors u_j perpendicular to k. With annihilation and creation operators â_j and â_j†, the vector potential at the core is

A = ∑_j √[ħ/(2ε₀Vω_j)] u_j (â_j + â_j†).   (3)

In equilibrium the probability of finding N photons in a mode of frequency ω is (1 − ξ)ξ^N, where ξ = exp(−ħω/k_BT). The mean of N is ξ/(1 − ξ), which is the Bose function

n_B(ω) = 1/[exp(ħω/k_BT) − 1].   (4)

Minimal coupling replaces p by p + eA in (1). In the dipole approximation A does not depend on the electron's position and commutes with p, so the interaction is

H′ = e v·A + e²A²/(2m),   v = p/m.   (5)

At order e² the second term contributes through its expectation value alone. That value is real and is the same for every atomic state, so by (2) it carries no width, and I drop it. The first term changes a photon number by one. It has no expectation value in a state of definite photon numbers, and it first contributes in second-order perturbation theory:

ΔE = ∑_f |⟨f| e v·A |i⟩|²/(E_i − E_f + i0).   (6)

Here |i⟩ is the atom in |a⟩ with N_j photons in each mode j, and |f⟩ runs over the states of atom and field that the coupling reaches. The infinitesimal +i0 selects the solution that evolves forward in time from |i⟩.

There are two kinds of intermediate state. In the first the atom has gone to |b⟩ and has emitted a photon into mode j. The creation operator supplies a factor N_j + 1 to the squared matrix element, and the energy denominator is ħ(ω_ab − ω_j). In the second the atom has gone to |b⟩ and has absorbed a photon from mode j. The annihilation operator supplies a factor N_j, and the denominator is ħ(ω_ab + ω_j). With v_ab = ⟨a|v|b⟩, equation (6) becomes

ΔE = ∑_b ∑_j [e²/(2ε₀Vω_j)] |u_j·v_ab|² × [(N_j + 1)/(ω_ab − ω_j + i0) + N_j/(ω_ab + ω_j + i0)].   (7)

This is linear in the photon numbers, so the thermal average simply replaces N_j by n_B(ω_j). Degeneracy of the level does not spoil the formula. After the average over isotropic radiation the second-order operator is a rotational scalar and hence diagonal in l and μ, and a central potential has at most one bound state of given energy, l and μ.

Next I carry out the sum over modes. As V grows, the sum over wave vectors becomes V/(2πc)³ times an integral over ω² dω and over directions. For a direction given by the unit vector κ, the two polarisations together give |v_ab|² − |κ·v_ab|². The average of |κ·v_ab|² over directions is |v_ab|²/3, so the integral over the full solid angle is (8π/3)|v_ab|². For any function f of the frequency, therefore,

∑_j [e²/(2ε₀Vω_j)] |u_j·v_ab|² f(ω_j) = [e²/(6π²ε₀c³)] |v_ab|² ∫₀^∞ dω ω f(ω).   (8)

Since e² = 4πε₀ħcα, the constant in front equals 2αħ/(3πc²). The self-energy now splits into a part that contains no Bose factor, which is its value at T = 0, and a part proportional to n_B. The second is the thermal self-energy,

ΔE_T = [2αħ/(3πc²)] ∑_b |v_ab|² ∫₀^∞ dω ω n_B(ω) × [1/(ω_ab − ω + i0) + 1/(ω_ab + ω + i0)].   (9)

The frequency integral needs no cutoff, because ω n_B(ω) tends to k_BT/ħ at small ω and falls exponentially at large ω.

To take the imaginary part I use the Sokhotski–Plemelj formula, Im[1/(s + i0)] = −πδ(s) for real s. The first fraction in (9) gives −πδ(ω − ω_ab), which lies inside the range of integration when b is below a. This is stimulated emission. The second gives −πδ(ω + ω_ab), which lies inside the range when b is above a. This is absorption, and it includes ionisation when b belongs to the continuum. In either case the delta function sets ω = |ω_ab| and comes with the same sign, so upward and downward transitions add. Inserting the result in (2) gives the thermal width

Γ_T = [4α/(3c²)] ∑_b |v_ab|² |ω_ab| n_B(|ω_ab|).   (10)

You can put this in terms of dipole matrix elements. The potential commutes with r, so the commutator of H₀ with r comes from the kinetic energy and gives v = (i/ħ)[H₀, r]. Its matrix element between two eigenstates is

v_ab = iω_ab r_ab.   (11)

In particular v_ab vanishes between states of equal energy. Such states drop out of (9) and (10), and I omit them from the sums that follow. Substituting (11) in (10),

Γ_T = ∑_b A_ab n_B(|ω_ab|),   A_ab = 4α|ω_ab|³|r_ab|²/(3c²).   (12)

The same steps applied to the T = 0 part of (7), which has the emission denominator and no Bose factor, give the sum of A_ab over the states below a. Thus A_ab is the Einstein coefficient of spontaneous emission when b lies below a, and (12) extends the same expression to the states above a. The whole width of the level is the spontaneous width plus Γ_T.

The closed form comes from taking the factor k_BT out of each term of (10). Define

x_b = ħ|ω_ab|/(k_BT),   g(x) = x/(eˣ − 1).   (13)

Then |ω_ab| n_B(|ω_ab|) = (k_BT/ħ) g(x_b), and (10) reads

Γ_T = [4αk_BT/(3ħc²)] ∑_b |v_ab|² g(x_b).   (14)

Without the factor g, the sum can be done by completeness. Each component of v is Hermitian, so |v_ab|² = ⟨a|v|b⟩·⟨b|v|a⟩, and the sum of |b⟩⟨b| over all states is the identity. Together with (11) this gives the sum rule

∑_b |ω_ab r_ab|² = ∑_b |v_ab|² = ⟨v²⟩,   (15)

where the expectation value is taken in |a⟩ and the continuum is part of the sum. The numbers W_b = |v_ab|²/⟨v²⟩ are therefore non-negative and add up to 1. I call them the weights of the transitions. In terms of them, with no further approximation,

Γ_T = η Γ₀,   Γ₀ = 4αk_BT⟨v²⟩/(3ħc²),   η = ∑_b W_b g(x_b).   (16)

The factor η is the weighted mean of g over all transitions out of the level, and three properties of g control it. The function tends to 1 as x tends to 0. It lies between 0 and 1 for x > 0, because eˣ − 1 > x. And it decreases, because its derivative is −eˣ(e⁻ˣ − 1 + x)/(eˣ − 1)² and e⁻ˣ > 1 − x. It follows that 0 < η < 1, so Γ₀ is an upper bound on the thermal width at every temperature. It also follows that η rises with T, since each x_b falls.

To state when the bound is approached, choose any X > 0 and let P(X) be the total weight of the transitions with x_b > X. The transitions with x_b ≤ X have the weight 1 − P(X) and have g between g(X) and 1. The others have g between 0 and g(X). Taking the smallest and then the largest value of g in each group,

[1 − P(X)] g(X) ≤ η ≤ 1 − P(X)[1 − g(X)].   (17)

The left inequality shows that η is close to 1 if there is an X much smaller than 1 for which P(X) is also much smaller than 1. This is the meaning of the condition ħ|ω_ab| ≪ k_BT: it has to hold for transitions that carry nearly all of the weight in the sum rule. The right inequality, taken at X = 1, shows that any weight at transition energies above k_BT lowers η by at least 1 − g(1) times that weight. A small spacing between neighbouring levels is therefore not sufficient by itself.

For a given state the condition is met at high enough temperature. Fix a frequency Ω and put X = ħΩ/(k_BT). Then P is the weight of the transitions with |ω_ab| > Ω and does not depend on T. Because the sum (15) converges, P can be made as small as you like by choosing Ω large. With Ω held fixed, g(X) tends to 1 as T grows. The left side of (17) thus comes arbitrarily close to 1, and within the four premises η tends to 1 as T tends to infinity.

It remains to find ⟨v²⟩. For the Hamiltonian (1),

(i/ħ)[H₀, r·p] = p²/m − r dU/dr.   (18)

The expectation value of a commutator with H₀ vanishes in a bound eigenstate, which gives the virial theorem m⟨v²⟩ = ⟨r dU/dr⟩. I now add the premise that the core is a point charge Ze, so that U = −Zαħc/r. Then r dU/dr = −U, and hence ⟨U⟩ = −m⟨v²⟩. The energy is the sum of the kinetic and potential parts,

E_a = m⟨v²⟩/2 + ⟨U⟩ = −m⟨v²⟩/2.   (19)

The bound energies in this potential are given by Bohr's formula, E_a = −mc²Z²α²/(2n²). Comparing the two expressions,

⟨v²⟩ = (Zαc/n)²,   (20)

for every l and μ of the shell. Inserting this in (16) gives the result:

Γ_T = η Γ₀,   Γ₀ = 4α³Z²k_BT/(3ħn²).   (21)

With the constants evaluated,

Γ₀ = 2.03 × 10⁷ s⁻¹ × (Z²/n²) × (T/300 K).   (22)

The limiting width Γ₀ is linear in T, falls as 1/n² and is independent of l. Any dependence of Γ_T on l enters through the weights in η. Equations (12), (16) and (17) rest on the four premises and hold for any central potential that meets them. Equation (21) needs the Coulomb potential as well, and setting Γ_T equal to Γ₀ needs, in addition, the condition on the weights that follows (17).

Now to your caesium 60p state at 77 K. I model the atom as one electron bound to a point core with the assumed charge number Z = 1 and with no quantum defect, in the state n = 60, l = 1. All the numbers below belong to this model and are not measured properties of caesium. The thermal energy is k_BT = 6.64 meV, and the binding energy of the state is 3.78 meV. Equation (21) gives

Γ₀ = 1450 s⁻¹.

To obtain η I need the individual weights. I measure lengths in units of a₀/Z and energies in units of Z²E_h, where a₀ = ħ/(αmc) and E_h = α²mc². Velocities then come in units of Zαc, and (20) becomes ⟨v²⟩ = 1/n². The dipole operator connects a p state to s and d states. By the Wigner–Eckart theorem, the sum of |r_ab|² over the magnetic sublevels of the final level is (L/3)R². Here L is the larger of the two orbital quantum numbers, 1 for a final s level and 2 for a final d level, and R is the integral of r³ times the two normalised radial functions. A final level of principal quantum number n′ therefore has

W = n²w²(L/3)R²,   w = (1/n² − 1/n′²)/2,   x = Z²E_h|w|/(k_BT).   (23)

The radial integral between two different Coulomb shells is given by Gordon's formula. Let n₁ be the principal quantum number of the state with orbital quantum number L, and n₂ that of the state with L − 1. Thus n₁ = n and n₂ = n′ for a final s level, while n₁ = n′ and n₂ = n for a final d level. With

y = (n₁ − n₂)/(n₁ + n₂),   z = −4n₁n₂/(n₁ − n₂)²,

the formula is

R² = C_L z^(2L+2) y^(2n₁+2n₂) B²,   (24)

B = F(L + 1 − n₁, L − n₂; 2L; z) − y² F(L − 1 − n₁, L − n₂; 2L; z),

C₁ = n₁n₂(n₁² − 1)/4²,

C₂ = n₁n₂(n₁² − 1)(n₁² − 4)(n₂² − 1)/24².

F is Gauss's hypergeometric function. It is a polynomial in z here, because one of its first two arguments is a negative integer fixed by n.

For a continuum state of energy 1/(2ν²), normalised per unit energy, I use the bound–free form of the same formula. It is obtained by putting n′ = iν in (24), replacing the factor y^(2n₁+2n₂) by exp[−4ν arctan(n/ν)], taking the modulus of the whole expression, and multiplying by ν³/[1 − exp(−2πν)]. Equation (23), with w = (1/n² + 1/ν²)/2, then gives the weight per unit energy.

I sum over the bound s and d levels, treating the highest ones as an integral over n′, and integrate numerically over the continuum. Each group of final states has the following total weight and makes the following contribution, Γ₀ ∑ W g(x), to the thermal width.

Bound levels below the state: weight 0.433, contribution 475 s⁻¹.

Bound levels above the state: weight 0.368, contribution 505 s⁻¹.

Continuum: weight 0.199, contribution 60.3 s⁻¹.

The weights add up to 1.0000, as the sum rule (15) and the virial result (20) require. The continuum contribution is the rate at which the radiation ionises the model atom.

The transitions to the neighbouring shells n − 1 and n + 1 have x = 0.0195 and x = 0.0185, both small compared with 1, but together they carry a weight of just 0.212. The transitions with energies above k_BT carry the weight P(1) = 0.265, so (17) already confines η between 0.43 and 0.89. The complete sum gives η = 0.717, which means that the closed form exceeds the thermal width of this state by 40 per cent. For the model 60p state at 77 K the result is

Γ_T = ηΓ₀ = 1040 s⁻¹.

The radiation alone would thus empty the state with a time constant 1/Γ_T = 0.962 ms, and it adds Γ_T/(2π) = 165 Hz to the full width of the level on your frequency axis, against the upper bound Γ₀/(2π) = 231 Hz.